# Out-of-plane and in-plane g factors of a heavy-hole ground subband

In a model of a 16 nm germanium quantum well under compressive strain, a weak magnetic field splits the heavy-hole ground doublet in proportion to its strength. For a field along the growth axis this linear term amounts to 0.912 meV at 1 T. For a field in the plane of the well it is 0.0104 meV, about 88 times less. The free-electron Zeeman energy is isotropic, so the anisotropy must come from the structure of the valence states. The out-of-plane number also needs explaining: the bulk Zeeman constants alone would give a g factor of 21.2, whereas the well gives 15.8.

Take a well grown along $z\parallel[001]$, with the other axes along the cubic directions. The four valence states have angular momentum $J=3/2$. Hole energies are counted as positive, so the Hamiltonian is minus that of the valence electrons, while the labels $J_z=m$ and the wave vector remain those of the electron states. With $e>0$,

$$\mathbf k=\frac{\mathbf p+e\mathbf A}{\hbar},\qquad [k_x,k_y]=-\frac{ieB_z}{\hbar}.$$

Write $\{A,B\}=(AB+BA)/2$ and $c=\hbar^2/2m_0$. The Luttinger Hamiltonian is

$$\begin{aligned}H={}&c\Big[(\gamma_1+\tfrac52\gamma_2)k^2-2\gamma_2\sum_iJ_i^2k_i^2-4\gamma_3\sum_{i<j}\{J_i,J_j\}\{k_i,k_j\}\Big]\\&+2\mu_B\sum_i(\kappa J_i+qJ_i^3)B_i+V(z).\end{aligned}$$

Here $\mu_B=e\hbar/2m_0=ce/\hbar$, and $V$ contains the confinement and a strain energy $\Delta_s$ that raises the light holes relative to the heavy ones. The parameters $\gamma_i,\kappa,q$ are taken as uniform. The split-off band is assumed remote, and inversion-asymmetry and interface-mixing terms are left out. Throughout, $g$ is the doublet splitting divided by $\mu_BB$.

The sign of $\kappa$ relative to the commutator matters, because an orbital term will later be subtracted from it. One contribution to $\kappa$ fixes that sign. Let an s-like conduction band, a gap $E_g$ above the valence band, couple to the p-like states $|X_i\rangle$ through $Pk_i$. Second-order perturbation theory lowers the valence electrons, so it adds to the hole Hamiltonian

$$\frac{P^2}{E_g}\sum_{ij}k_ik_j|X_i\rangle\langle X_j|.$$

For a field along $z$ its antisymmetric part is

$$\frac{P^2}{2E_g}[k_x,k_y]\big(|X\rangle\langle Y|-|Y\rangle\langle X|\big)=\frac{P^2}{2E_g}\Big(-\frac{ieB_z}{\hbar}\Big)(iL_z)=\frac{E_P}{2E_g}\mu_BB_zL_z,$$

where $E_P=P^2/c$ and $L_z=-i(|X\rangle\langle Y|-|Y\rangle\langle X|)$. Within $J=3/2$, $L_z$ acts as $2J_z/3$: in the state $m=3/2$ the two operators have the values 1 and $3/2$. The term is therefore $2\kappa\mu_BB_zJ_z$ with the positive contribution $\kappa=E_P/6E_g$.

At $k_x=k_y=0$ and $B=0$ the Hamiltonian is diagonal in $m$. The coefficient of $ck_z^2$ is $\gamma_1+\frac52\gamma_2-2\gamma_2m^2$, which gives

$$m=\pm\tfrac32:\ \gamma_1-2\gamma_2,\qquad m=\pm\tfrac12:\ \gamma_1+2\gamma_2.$$

Heavy holes have the larger mass along $z$, hence the lower confinement energy. Call the heavy-hole ground envelope $h_1$, with energy $E_{h1}$, and the light-hole envelopes $l_n$, with energies $E_{ln}$. Each level is a doublet.

For a field along $z$, the direct Zeeman energies of $h_1$ are $\pm2\mu_BB(\frac32\kappa+\frac{27}8q)$. Their difference is

$$\mu_BB\left(6\kappa+\tfrac{27}{2}q\right).$$

The in-plane motion adds to this. With $J_\pm=J_x\pm iJ_y$ and $k_\pm=k_x\pm ik_y$, the terms linear in the in-plane wave vector are

$$-4\gamma_3c\big(\{J_x,J_z\}k_x+\{J_y,J_z\}k_y\big)k_z=-2\gamma_3c\big(\{J_+,J_z\}k_-+\{J_-,J_z\}k_+\big)k_z.$$

The raising operator has $\langle\frac32|J_+|\frac12\rangle=\sqrt3$, so $\langle\frac32|\{J_+,J_z\}|\frac12\rangle=\sqrt3(\frac12+\frac32)/2=\sqrt3$. On the other side, $\langle-\frac32|\{J_-,J_z\}|-\frac12\rangle=\sqrt3(-\frac12-\frac32)/2=-\sqrt3$. Hence

$$\langle\tfrac32|H|\tfrac12\rangle=-2\sqrt3\,\gamma_3c\,k_-k_z,\qquad\langle-\tfrac32|H|-\tfrac12\rangle=+2\sqrt3\,\gamma_3c\,k_+k_z.$$

A heavy hole can make a virtual transition to a light-hole state and return. The return step is the Hermitian conjugate, so the operator product is $k_-k_+$ for $m=3/2$ and $k_+k_-$ for $m=-3/2$. In second order these energies are

$$-c\gamma_hk_-k_+\quad\text{and}\quad-c\gamma_hk_+k_-,\qquad\gamma_h=12\gamma_3^2c\sum_n\frac{|\langle l_n|k_z|h_1\rangle|^2}{E_{ln}-E_{h1}}.$$

In a magnetic field the order matters:

$$k_\mp k_\pm=k_x^2+k_y^2\pm i[k_x,k_y]=k_\parallel^2\pm\frac{eB}{\hbar}.$$

The first, spin-independent part changes the in-plane mass. Since $\langle J_x^2\rangle=\langle J_y^2\rangle=\frac34$ in a heavy-hole state, the direct coefficient of $ck_\parallel^2$ is $\gamma_1+\frac52\gamma_2-\frac32\gamma_2=\gamma_1+\gamma_2$. The second part shifts the two states by $\mp\gamma_h\mu_BB$, because $ce/\hbar=\mu_B$. Therefore

$$\frac{m_0}{m_\parallel}=\gamma_1+\gamma_2-\gamma_h,\qquad g_z=6\kappa+\frac{27}{2}q-2\gamma_h.$$

Written out, the out-of-plane result is

$$g_z=6\kappa+\frac{27}{2}q-24\gamma_3^2\frac{\hbar^2}{2m_0}\sum_n\frac{|\langle l_n|k_z|h_1\rangle|^2}{E_{ln}-E_{h1}}.$$

The remaining heavy-light couplings are quadratic in the in-plane wave vector. Their second-order effect is quartic, which in a perpendicular field means order $B^2$, so they do not enter this linear coefficient. The correction is negative when $h_1$ lies below all the light-hole levels. It is an orbital moment: the virtual light-hole motion circulates in opposite senses for the two members of the doublet. The same $\gamma_h$ makes the in-plane mass heavier, and eliminating it gives $g_z=6\kappa+27q/2-2(\gamma_1+\gamma_2-m_0/m_\parallel)$ within this approximation.

For hard walls a distance $d$ apart, the envelopes are $\sqrt{2/d}\sin(n\pi z/d)$, with $z$ measured from one wall. Putting $u=\pi z/d$,

$$\Big\langle n\Big|\frac{d}{dz}\Big|1\Big\rangle=\frac2d\int_0^\pi\sin nu\cos u\,du=\frac1d\int_0^\pi[\sin(n+1)u+\sin(n-1)u]\,du.$$

This vanishes for odd $n$. For even $n$ it equals $\frac2d\big(\frac1{n+1}+\frac1{n-1}\big)=4n/[d(n^2-1)]$, which is also the magnitude of the element of $k_z$. Let $\varepsilon=c\pi^2/d^2$, $\delta=\Delta_s/\varepsilon$ and

$$x=\frac{\gamma_1-2\gamma_2-\delta}{\gamma_1+2\gamma_2}.$$

Then $E_{ln}-E_{h1}=\varepsilon(\gamma_1+2\gamma_2)(n^2-x)$, and

$$2\gamma_h=\frac{384\gamma_3^2}{\pi^2(\gamma_1+2\gamma_2)}S,\qquad S=\sum_{n=2,4,\dots}\frac{n^2}{(n^2-1)^2(n^2-x)}.$$

To evaluate $S$, split each term:

$$\frac{n^2}{(n^2-1)^2(n^2-x)}=\frac{x}{(1-x)^2}\Big[\frac1{n^2-x}-\frac1{n^2-1}\Big]+\frac{1}{(1-x)(n^2-1)^2}.$$

The pole expansion of the cotangent gives

$$F(x)=\sum_{n=2,4,\dots}\frac1{n^2-x}=\frac1{2x}-\frac{\pi}{4\sqrt x}\cot\frac{\pi\sqrt x}{2}.$$

Hence $F(1)=\frac12$, and differentiation gives $\sum(n^2-1)^{-2}=F'(1)=\pi^2/16-\frac12$. Also $x[F(x)-\frac12]=\frac{1-x}2-\frac{\pi\sqrt x}4\cot\frac{\pi\sqrt x}2$. On adding the pieces the terms $\pm1/[2(1-x)]$ cancel:

$$S=\frac{\pi^2}{16(1-x)}-\frac{\pi\sqrt x}{4(1-x)^2}\cot\frac{\pi\sqrt x}{2}.$$

The hard-wall correction is thus

$$-2\gamma_h=-\frac{24\gamma_3^2}{\gamma_1+2\gamma_2}\left[\frac1{1-x}-\frac{4\sqrt x\cot(\pi\sqrt x/2)}{\pi(1-x)^2}\right].$$

For negative $x=-s^2$, replace $\sqrt x\cot(\pi\sqrt x/2)$ by $s\coth(\pi s/2)$.

Two limits show what sets its size. Without strain, $\delta=0$ and the width drops out: narrowing the well increases the squared matrix elements and the energy denominators by the same factor $1/d^2$. When strain dominates, $\delta\gg\gamma_1+2\gamma_2$ and the bracket tends to $(\gamma_1+2\gamma_2)/\delta$. The correction then approaches $-24\gamma_3^2\varepsilon/\Delta_s$, which falls as $1/d^2$ at fixed strain. The approach is slow, and the example below, where $\delta$ is only slightly larger than $\gamma_1+2\gamma_2$, is far from this limit. A wide strained well therefore approaches the bulk combination $6\kappa+27q/2$, provided its ground state is still described by these envelopes. The approach needs flat bands: at $\Delta_s=40$ meV the correction is still $-3.4$ at $d=30$ nm and $-1.4$ at 60 nm. A gate field of 0.01 MV/cm presses the hole against one wall and holds the correction near $-4.9$ for widths from 30 to 200 nm.

The example uses $\gamma_1=13.4$, $\gamma_2=4.2$, $\gamma_3=5.7$, $\kappa=3.4$, $q=0.06$, $d=16$ nm and $\Delta_s=40$ meV. The ground energy is $E_{h1}=7.344$ meV $=5.0\,\varepsilon$, so $\varepsilon=1.469$ meV, $\delta=27.2$ and $x=(5.0-27.2)/21.8=-1.02$. With $s=1.01$ the bracket is $0.495-0.343=0.152$, the prefactor is $24(5.7)^2/21.8=35.8$, and the correction is $-5.45$. Hence

$$g_z=20.40+0.81-5.45=15.76,\qquad\frac{m_0}{m_\parallel}=17.6-2.725=14.875,$$

or $m_\parallel=0.067\,m_0$. As a test, diagonalizing the complete four-band matrix with Landau levels and extrapolating to zero field gives 15.761 and 14.875.

Most of the correction comes from $l_2$. Its matrix element is $8/(3\times16\ \mathrm{nm})=0.1667$ nm$^{-1}$, and it lies $4\times21.8\,\varepsilon+40-7.3\approx161$ meV above $h_1$. With $c=38.10$ meV nm$^2$, this state alone contributes $-24(5.7)^2(38.10)(0.1667)^2/161\approx-5.1$. Removing the strain at fixed width lowers the denominators and changes the total correction to $-7.17$.

Now turn the field into the plane. A suitable vector potential is $\mathbf A=(zB_y,-zB_x,0)$, with $z$ measured from the well centre. At zero in-plane wave vector,

$$k_x=\frac{eB_yz}{\hbar},\qquad k_y=-\frac{eB_xz}{\hbar}.$$

Terms in $k_x^2$, $k_y^2$ and $k_xk_y$ are then of order $B^2$. The orbital terms linear in $B$ contain $\{k_\pm,k_z\}$ and change $m$ by one, as do the $\kappa$ terms. The two degenerate states $m=\pm3/2$ differ by three. First-order degenerate perturbation theory can connect them only through $J_x^3$ and $J_y^3$.

The three raising steps from $-3/2$ to $3/2$ have factors $\sqrt3$, 2 and $\sqrt3$, so $\langle\frac32|J_+^3|-\frac32\rangle=6$. Since $J_x=(J_++J_-)/2$ and $J_y=(J_+-J_-)/2i$,

$$\langle\tfrac32|J_x^3|-\tfrac32\rangle=\frac68=\frac34,\qquad\langle\tfrac32|J_y^3|-\tfrac32\rangle=\frac6{(2i)^3}=\frac{3i}4.$$

The diagonal elements of these operators vanish, because each changes $m$ by an odd number. The doublet therefore has the off-diagonal element

$$M=2q\mu_B\cdot\tfrac34(B_x+iB_y)=\tfrac32q\mu_B(B_x+iB_y).$$

Its eigenvalues are $\pm|M|$, and the splitting is

$$2|M|=3q\mu_BB,\qquad |g_\parallel|=3q.$$

The magnitude is the same for every in-plane field direction. The argument used no particular shape of envelope, so a vertical electric field leaves the linear coefficient unchanged. Nor does the choice of gauge origin matter: moving it adds an in-plane wave vector proportional to $B$, and the Hamiltonian has no term linear in that wave vector which splits the doublet in first order.

Here $3q=0.18$. Diagonalization at 0.2 T with the full in-plane vector potential gives 0.1800, both with and without a gate field of 0.01 MV/cm. With $q=0$ the computed value falls below 0.001. The higher orders in $B$ depend on the field direction and on the walls. At 5 T and $q=0.06$, hard walls give 0.173 for $\mathbf B\parallel[100]$ and 0.194 for $\mathbf B\parallel[110]$, while the 130 meV barriers considered below give 0.216 and 0.136.

The large $\kappa$ stays out of the in-plane result only while $m$ is conserved at zero field. Suppose an in-plane distortion adds a real element $r$ between $3/2$ and $-1/2$, and between $1/2$ and $-3/2$, without changing the envelope. A field along $x$ can supply the missing unit of angular momentum. The required elements are $\langle-\frac12|J_x|-\frac32\rangle=\sqrt3/2$ and $\langle-\frac12|J_x^3|-\frac32\rangle=(3\sqrt3+4\sqrt3)/8=7\sqrt3/8$. The two numerators come from the sequences up-down-up and up-up-down. The Zeeman element is thus $\sqrt3(\kappa+\frac74q)\mu_BB$.

There are two paths, one through each light-hole state, both with denominator $E_{h1}-E_{l1}$. The orbital term gives nothing here, because $\{z,k_z\}$ has zero expectation value in the real envelope shared by $h_1$ and $l_1$. Doubling the total off-diagonal element gives, for small $r$,

$$g_\parallel=3q-\frac{4\sqrt3(\kappa+\frac74q)\,r}{E_{l1}-E_{h1}}.$$

With a separation of 64.7 meV, $r=0.48$ meV already shifts $g_\parallel$ by 0.18, as much as $3q$ itself.

Finite wave vector provides such an element. For $\mathbf k$ along $x$ or $y$, $\langle\frac32|J_x^2|-\frac12\rangle=-\langle\frac32|J_y^2|-\frac12\rangle=\sqrt3/2$ gives $r=-\sqrt3\gamma_2c(k_x^2-k_y^2)$. For $\mathbf k$ parallel to $\mathbf B\parallel[100]$, the path just described would change $g_\parallel$ by $12(\kappa+\frac74q)\gamma_2ck^2/(E_{l1}-E_{h1})=(104\ \mathrm{nm}^2)k^2$. Full diagonalization gives $(-84\ \mathrm{nm}^2)k^2$. The other terms, which include the vector potential at finite $k$, therefore contribute about $-188$ nm$^2$ and reverse the sign. For $\mathbf k$ normal to $\mathbf B$ the full coefficient is $+37$ nm$^2$. These are hard-wall values for $\mathbf B\parallel[100]$, and as sums of partly cancelling terms they are sensitive to the model. For $\mathbf B\parallel[110]$ the parallel and normal coefficients are about 0 and $-47$ nm$^2$. With 130 meV barriers and $\mathbf B\parallel[100]$ they are $-233$ and $+154$ nm$^2$.

The parallel coefficient makes the change comparable with $3q$ near $k=0.046$ nm$^{-1}$. That is the Fermi wave vector $\sqrt{2\pi p}$ at a density $p=3.4\times10^{10}$ cm$^{-2}$. The quadratic law was tested only up to 0.01 nm$^{-1}$, so this density marks a scale and does not predict where the splitting vanishes. With 130 meV barriers the same estimate gives $k=0.028$ nm$^{-1}$ and $p\approx1.2\times10^{10}$ cm$^{-2}$.

The parameters are rough values for Ge/SiGe wells. For a hole gas with a density of order $10^{10}$ cm$^{-2}$ or higher, $3q$ should not be taken as the g factor at the Fermi level. Of the approximations tested for $g_z$, the hard wall has the largest effect. Barriers of 130 meV, with uniform masses and strain in the well alone, reduce $g_z$ from 15.8 to 14.0, although only 0.57% of the heavy-hole probability lies in the barriers. By completeness, the squared matrix elements of $k_z$ add up to $\langle h_1|k_z^2|h_1\rangle$, which is smaller in the finite well because the kinetic energy of $h_1$ is lower there. The larger correction must therefore come from smaller energy denominators: the hard-wall $l_2$ energy, about 168 meV, is above the real barrier. Adding the 0.01 MV/cm gate field gives 13.7. With hard walls, including a split-off band at 290 meV changes $g_z$ only to 15.7, while the lowest Landau levels at 1 T give 15.2. Different Luttinger parameters in the alloy barriers remain outside these estimates.

Alignment and temperature limit what an in-plane measurement can resolve. For a field tilted by $\theta$ out of the plane, the out-of-plane and in-plane parts of the spin Hamiltonian are equal when $g_z\sin\theta=3q\cos\theta$. This happens at $\theta=0.65^\circ$, where the splitting is $\sqrt2$ times its in-plane part. At 1 T the linear in-plane splitting corresponds to 0.12 K and the linear out-of-plane one to 10.6 K, so for a single hole in thermal equilibrium at 1 K, the population difference within the doublet is nearly complete in a perpendicular field but only about 6% in an in-plane field. In a degenerate hole gas the populations also depend on the Fermi energy, and these single-hole values do not apply.

## Table of computed values

```
Luttinger g1, g2, g3 = 13.4, 4.2, 5.7
kappa, q = 3.4, 0.06
well width = 16.0 nm
strain HH-LH splitting = 40.0 meV
barrier height = 130.0 meV
split-off energy = 290.0 meV
hbar^2/2m0 = 38.100 meV nm^2
Bohr magneton = 0.05788 meV/T
E_h1 hard wall = 7.344 meV
E_l1 hard wall with strain = 72.021 meV
E_l1 - E_h1 = 64.677 meV
|<l_2|kz|h_1>| = 0.16667 1/nm
6 kappa = 20.400
27 q/2 = 0.810
mixing correction, closed form = -5.450
mixing correction without strain = -7.172
g_z, formula = 15.760
g_z, Landau-level diagonalization, B to 0 = 15.761
m0/m_inplane, formula = 14.875
m0/m_inplane, diagonalization = 14.875
in-plane mass = 0.0672 m0
3 q = 0.1800
in-plane g, diagonalization at 0.2 T = 0.1800
same with gate field = 0.1800
g_z/(3q) = 87.6
out-of-plane splitting at 1 T = 0.9123 meV
out-of-plane splitting at 1 T / kB = 10.586 K
in-plane splitting at 1 T = 0.0104 meV
in-plane splitting at 1 T / kB = 0.121 K
Neglected effects, each taken alone:
g_z with finite barriers = 14.008
heavy-hole probability in barriers = 0.57 %
gate field = 0.01 MV/cm
g_z with finite barriers and gate = 13.714
g_z with split-off band, hard walls = 15.727
g_z from n=0 Landau levels at 1 T = 15.189
in-plane g at 5 T, k=0 = 0.1732
k^2 coefficient of in-plane g, k||B||[100] = -84.2 nm^2
k^2 coefficient, k normal to B||[100] = 36.9 nm^2
k where k||B quadratic change equals 3q = 0.0462 1/nm
hole density with that Fermi wave vector = 3.40e+10 1/cm^2
tilt where out-of-plane part equals in-plane part = 0.654 deg
anisotropy element r that shifts in-plane g by 3q = 0.479 meV
```
